# Volume change caused by a dilatation centre in a free elastic solid: verification in Python

```python
# Result under test: a dilatation centre with infinite-medium field u = c r/r^3
# sweeps out 4 pi c there, but changes the volume of a finite traction-free
# isotropic body by 4 pi c * 3(1-nu)/(1+nu), for any shape and position.
# nu: Poisson's ratio; K, mu: bulk and shear modulus; lam: Lame constant;
# P: strength of the isotropic force dipole, P = 4 pi c (lam + 2 mu).
import numpy as np
from scipy import constants
from scipy.integrate import quad

PI = np.pi
SOURCE = np.array([0.0, 0.0, 0.4])      # defect position inside the egg


def volume_ratio(nu):
    return 3 * (1 - nu) / (1 + nu)


def lame(nu):
    """Lame constant in units of the shear modulus."""
    return 2 * nu / (1 - 2 * nu)


def surface(kind, count=160):
    """Points on a meridian and outward area vectors of a body of revolution."""
    x, w = np.polynomial.legendre.leggauss(count)
    t, w = (x + 1) * PI / 2, w * PI / 2
    rho, drho = np.sin(t), np.cos(t)
    if kind == "egg":
        z = 1.3 * np.cos(t) + 0.15 * np.cos(2 * t)
        dz = -1.3 * np.sin(t) - 0.30 * np.sin(2 * t)
    else:                               # unit sphere centred on the defect
        z, dz = np.cos(t) + SOURCE[2], -np.sin(t)
    zero = np.zeros_like(t)
    points = np.array([rho, zero, z])
    area = 2 * PI * rho * w * np.array([-dz, zero, drho])
    return points, area


def centre_field(points):
    d = points - SOURCE[:, None]
    return (d / np.sum(d * d, axis=0) ** 1.5)[:, :, None]


def kelvin(points, position, force, nu):
    """Displacement of a point force in an infinite medium, mu = 1."""
    d = points - position[:, None]
    r = np.sqrt(np.sum(d * d, axis=0))
    u = (3 - 4 * nu) * force[:, None] / r + d * (force @ d) / r**3
    return u / (16 * PI * (1 - nu))


def pair_field(points, axis, half, nu):
    """Two opposite outward forces, dipole strength one."""
    e = np.eye(3)[axis]
    f = e / (2 * half)
    u = kelvin(points, SOURCE + half * e, f, nu)
    u = u + kelvin(points, SOURCE - half * e, -f, nu)
    return u[:, :, None]


def regular_fields(points, nu, order=36):
    """Regular axisymmetric solutions of the Navier equation, one per column."""
    x, y, z = points
    r2 = x * x + y * y + z * z
    H = [np.ones_like(z), z]            # solid harmonics
    G = [np.zeros_like(z), np.zeros_like(z)]   # (1/rho) dH/drho
    for n in range(1, order):
        H.append(((2*n + 1) * z * H[n] - n * r2 * H[n-1]) / (n + 1))
        G.append(((2*n + 1) * z * G[n]
                  - n * (2 * H[n-1] + r2 * G[n-1])) / (n + 1))
    columns = []
    for n in range(2, order + 1):
        columns.append([x * G[n], y * G[n], n * H[n-1]])
    for n in range(1, order):
        uz = z * n * H[n-1] + H[n] - 4 * (1 - nu) * H[n]
        columns.append([x * z * G[n], y * z * G[n], uz])
    return np.moveaxis(np.array(columns), 0, 2)


def traction(field, points, normal, nu):
    """Surface traction from numerical displacement gradients, mu = 1."""
    h, grads = 1e-3, []
    for j in range(3):
        s = np.zeros((3, 1))
        s[j] = h
        near = field(points + s) - field(points - s)
        far = field(points + 2 * s) - field(points - 2 * s)
        grads.append((8 * near - far) / (12 * h))
    g = np.array(grads)
    div = np.einsum('iinm->nm', g)
    shear = np.einsum('jinm,jn->inm', g, normal)
    shear = shear + np.einsum('ijnm,jn->inm', g, normal)
    return lame(nu) * div * normal[:, :, None] + shear


def free_egg_volume(field, nu):
    """Cancel the surface traction, then integrate u.n over the surface."""
    points, area = surface("egg")
    size = np.sqrt(np.sum(area**2, axis=0))
    normal = area / size
    weight = np.sqrt(size)[None, :, None]

    def basis(p):
        return regular_fields(p, nu)

    a = (traction(basis, points, normal, nu) * weight)[[0, 2]]
    b = (traction(field, points, normal, nu) * weight)[[0, 2]]
    a, b = a.reshape(-1, a.shape[2]), b.reshape(-1)
    scale = np.linalg.norm(a, axis=0)
    coef = np.linalg.lstsq(a / scale, -b, rcond=1e-13)[0] / scale
    residual = np.linalg.norm(a @ coef + b) / np.linalg.norm(b)
    u = field(points)[:, :, 0] + basis(points) @ coef
    return np.sum(area * u), residual


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


# ---- isotropic centre, off-centre in an egg-shaped free body ----
egg_points, egg_area = surface("egg")
swept = np.sum(egg_area * centre_field(egg_points)[:, :, 0])
assert abs(swept / (4 * PI) - 1) < 1e-8
print("TEST BODY: egg-shaped, defect off centre")
show("swept volume / (4 pi c), infinite medium", swept / (4*PI), "", ".6f")
for nu_test in (0.10, 0.25, 0.40):
    vol, res = free_egg_volume(centre_field, nu_test)
    got = vol / (4 * PI)
    assert res < 1e-4
    assert abs(got / volume_ratio(nu_test) - 1) < 1e-5
    print(f"nu = {nu_test:.2f}: ratio from surface {got:.6f}, "
          f"formula {volume_ratio(nu_test):.6f}")
    show("  relative traction left on surface", res, "", ".1e")

# ---- force pairs: strength of the centre, and a non-isotropic dipole ----
nu_pair = 0.25
stiff = lame(nu_pair) + 2               # lam + 2 mu
bulk = lame(nu_pair) + 2 / 3
three = sum(pair_field(egg_points, k, 1e-3, nu_pair) for k in range(3))
expected = centre_field(egg_points) / (4 * PI * stiff)
assert np.max(abs(three - expected)) < 3e-5 * np.max(abs(expected))


def one_pair(points):
    return pair_field(points, 2, 0.01, nu_pair)


ball_points, ball_area = surface("sphere")
ball_flux = np.sum(ball_area * one_pair(ball_points)[:, :, 0])
egg_flux = np.sum(egg_area * one_pair(egg_points)[:, :, 0])
pair_volume, pair_residual = free_egg_volume(one_pair, nu_pair)
assert abs(ball_flux * 3 * stiff - 1) < 1e-3
assert abs(egg_flux / ball_flux - 1) > 0.01
assert pair_residual < 1e-4
assert abs(pair_volume * 3 * bulk - 1) < 1e-5
print("SINGLE FORCE PAIR, nu = 0.25")
show("free-body volume / (P/3K)", pair_volume * 3 * bulk, "", ".6f")
show("infinite medium, egg flux / sphere flux", egg_flux / ball_flux)

# ---- example inputs: interstitial oxygen in silicon, rough values ----
C11, C12, C44 = 170.0, 64.0, 80.0       # GPa
density_cm3 = 1e18                      # oxygen atoms per cm^3
V_inf = 0.007                           # nm^3 per atom, chosen
core_radius = 0.20                      # nm, chosen
wafer_mm = 300.0
expansion = 2.6e-6                      # 1/K, rough thermal expansion
K = (C11 + 2 * C12) / 3
mu_voigt = (C11 - C12 + 3 * C44) / 5
mu_reuss = 5 / (4 / (C11 - C12) + 3 / C44)
mu = (mu_voigt + mu_reuss) / 2
nu = (3 * K - 2 * mu) / (2 * (3 * K + mu))
ratio = volume_ratio(nu)


# ---- misfitting core of radius one in a concentric sphere of radius R ----
def core_in_sphere(K_core, R=None):
    """Inside u = A r, outside u = c/r^2 + B r; unit misfit strain."""
    outer = [0, -4 * mu / R**3, 3 * K] if R else [0, 0, 1]
    m = np.array([[1, -1, -1],
                  [3 * K_core, 4 * mu, -3 * K],
                  outer], dtype=float)
    A, c, B = np.linalg.solve(m, [0, 3 * K_core, 0])
    return c + B * R**3 if R else c


def core_shift(K_core, R):
    found = core_in_sphere(K_core, R) / core_in_sphere(K_core)
    return found / ratio - 1


for R in (2.0, 5.0, 50.0):
    assert abs(core_shift(K, R)) < 1e-9
assert abs(core_shift(3 * K, 10.0) / core_shift(3 * K, 20.0) - 8) < 0.08


# ---- cubic crystal: volume swept by a sphere, by two roads ----
def christoffel(k, c11, c12, c44):
    outer = k[..., :, None] * k[..., None, :]
    eye = np.eye(3)
    return c44 * eye + (c12 + c44) * outer + (c11 - c12 - 2*c44) * outer * eye


def directions(n=16):
    x, w = np.polynomial.legendre.leggauss(n)
    phi = (np.arange(2 * n) + 0.5) * PI / n
    ct, ph = np.meshgrid(x, phi, indexing='ij')
    st = np.sqrt(1 - ct**2)
    k = np.stack([st * np.cos(ph), st * np.sin(ph), ct], axis=-1)
    return k.reshape(-1, 3), np.repeat(w / (4 * n), 2 * n)


def mean_compliance(c11, c12, c44):
    k, w = directions()
    inv = np.linalg.inv(christoffel(k, c11, c12, c44))
    return np.sum(w * np.einsum('ni,nij,nj->n', k, inv, k))


def green(x, c11, c12, c44, count=48):
    """Static Green function from the integral over the plane normal to x."""
    r = np.linalg.norm(x, axis=1)
    e1 = np.cross(x, [0.31, 0.52, 0.79])
    e1 = e1 / np.linalg.norm(e1, axis=1)[:, None]
    e2 = np.cross(x / r[:, None], e1)
    angle = np.arange(count) * 2 * PI / count
    k = (np.cos(angle)[None, :, None] * e1[:, None, :]
         + np.sin(angle)[None, :, None] * e2[:, None, :])
    inv = np.linalg.inv(christoffel(k, c11, c12, c44))
    return inv.mean(axis=1) / (4 * PI * r[:, None, None])


def green_flux(c11, c12, c44, h=1e-3):
    n, w = directions()
    u = np.zeros_like(n)
    for j in range(3):
        s = h * np.eye(3)[j]
        diff = green(n + s, c11, c12, c44) - green(n - s, c11, c12, c44)
        u -= diff[:, :, j] / (2 * h)
    return 4 * PI * np.sum(w * np.sum(u * n, axis=1))


cubic_mean = mean_compliance(C11, C12, C44)
cubic_flux = green_flux(C11, C12, C44)
assert abs(cubic_flux / cubic_mean - 1) < 1e-4
iso_mean = mean_compliance(K + 4 * mu / 3, K - 2 * mu / 3, mu)
assert abs(iso_mean * K * ratio - 1) < 1e-9
cubic_ratio = 1 / (K * cubic_mean)


# ---- elastic energy outside the core, c = mu = core radius = 1 ----
def energy_density(r):
    h = 1e-4 * r
    slope = ((r + h)**-2 - (r - h)**-2) / (2 * h)
    return 4 * PI * r**2 * (slope**2 + 2 * (r**-3)**2)


assert abs(quad(energy_density, 1, np.inf)[0] / (8 * PI) - 1) < 1e-6

# ---- worked example ----
V_total = ratio * V_inf                             # nm^3
c = V_inf / (4 * PI)                                # nm^3
to_eV = 1e9 * 1e-27 / constants.e                   # GPa nm^3 to eV
P_eV = K * V_total * to_eV
density = density_cm3 * 1e-21                       # per nm^3
strain = density * V_total / 3
energy = 8 * PI * mu * c**2 / core_radius**3        # GPa nm^3
fraction = density * 4 * PI * core_radius**3 / 3
shift = core_shift(3 * K, fraction ** (-1 / 3))
print("EXAMPLE: interstitial oxygen in silicon, rough inputs")
show("C11", C11, "GPa")
show("C12", C12, "GPa")
show("C44", C44, "GPa")
show("bulk modulus K", K, "GPa")
show("averaged shear modulus mu", mu, "GPa")
show("Poisson's ratio nu", nu)
show("volume ratio 3(1-nu)/(1+nu)", ratio)
show("infinite-medium volume per atom", V_inf, "nm^3")
show("field amplitude c", c, "nm^3")
show("image volume per atom", V_total - V_inf, "nm^3")
show("total volume per atom", V_total, "nm^3")
show("dipole strength P", P_eV, "eV")
show("oxygen density", density_cm3, "cm^-3")
show("volume strain", 3 * strain, "", ".3e")
show("linear lattice strain", strain, "", ".3e")
show("wafer diameter", wafer_mm, "mm")
show("growth of wafer diameter", strain * wafer_mm * 1e3, "um")
show("diameter times a third of infinite-medium volume strain",
     strain / ratio * wafer_mm * 1e3, "um")
print("NEGLECTED EFFECTS")
show("ratio with cubic anisotropy, sphere flux", cubic_ratio)
show("change by anisotropy, sphere flux", 100 * (cubic_ratio / ratio - 1), "%", ".2f")
show("change of ratio for nu + 0.01",
     100 * (volume_ratio(nu + 0.01) / ratio - 1), "%", ".2f")
show("core radius", core_radius, "nm")
show("core volume fraction", fraction, "", ".2e")
show("relative shift, centred core of bulk modulus 3K", shift, "", ".1e")
show("radial strain size at core, 2c/r^3", 2 * c / core_radius**3, "", ".3f")
show("elastic energy outside core", energy * to_eV, "eV", ".3f")
show("nonlinear volume scale, energy/mu", energy / mu, "nm^3", ".2e")
show("same, relative to total volume", 100*energy/mu/V_total, "%", ".1f")
show("thermal expansion coefficient", expansion, "1/K", ".1e")
show("heating that gives the same strain", strain / expansion, "K", ".2f")
print("done: every assertion held")
```

Running it gives:

```
TEST BODY: egg-shaped, defect off centre
swept volume / (4 pi c), infinite medium: 1.000000
nu = 0.10: ratio from surface 2.454545, formula 2.454545
  relative traction left on surface: 8.0e-10
nu = 0.25: ratio from surface 1.800000, formula 1.800000
  relative traction left on surface: 8.0e-10
nu = 0.40: ratio from surface 1.285714, formula 1.285714
  relative traction left on surface: 8.0e-10
SINGLE FORCE PAIR, nu = 0.25
free-body volume / (P/3K): 1.000000
infinite medium, egg flux / sphere flux: 0.7306
EXAMPLE: interstitial oxygen in silicon, rough inputs
C11: 170 GPa
C12: 64 GPa
C44: 80 GPa
bulk modulus K: 99.33 GPa
averaged shear modulus mu: 67.83 GPa
Poisson's ratio nu: 0.2219
volume ratio 3(1-nu)/(1+nu): 1.91
infinite-medium volume per atom: 0.007 nm^3
field amplitude c: 0.000557 nm^3
image volume per atom: 0.006373 nm^3
total volume per atom: 0.01337 nm^3
dipole strength P: 8.291 eV
oxygen density: 1e+18 cm^-3
volume strain: 1.337e-05
linear lattice strain: 4.458e-06
wafer diameter: 300 mm
growth of wafer diameter: 1.337 um
diameter times a third of infinite-medium volume strain: 0.7 um
NEGLECTED EFFECTS
ratio with cubic anisotropy, sphere flux: 1.906
change by anisotropy, sphere flux: -0.21 %
change of ratio for nu + 0.01: -2.09 %
core radius: 0.2 nm
core volume fraction: 3.35e-05
relative shift, centred core of bulk modulus 3K: -1.6e-05
radial strain size at core, 2c/r^3: 0.139
elastic energy outside core: 0.413 eV
nonlinear volume scale, energy/mu: 9.75e-04 nm^3
same, relative to total volume: 7.3 %
thermal expansion coefficient: 2.6e-06 1/K
heating that gives the same strain: 1.71 K
done: every assertion held
```
